# Carrier lifetime of a silicon wafer limited by its two surfaces: test program

```python
"""Surface-limited carrier lifetime of a silicon wafer.

Result under test: for a slab of thickness W with recombination velocity S
on both faces and minority diffusion coefficient D,
    tau = W/(2S) + W^2/(12 D) + small terms,
and for every S the excess over W/(2S) lies between W^2/(12 D) and
W^2/(pi^2 D).  For W = 300 um and S = 100 cm/s this is 150 us plus a few us.
Internal units: cm, s, V, K.  Lifetimes are printed in microseconds.
Material parameters are rough typical values for lightly doped silicon.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

US = 1e6                       # microseconds per second
CELLS = 401                    # odd, so that one cell sits at the centre

# ---- inputs -------------------------------------------------------------
W = 300e-4                     # thickness, cm
S = 100.0                      # recombination velocity, cm/s
T = 300.0                      # temperature, K
mu_n, mu_p = 1350.0, 470.0     # rough mobilities, cm^2/Vs
N_A = 1e15                     # acceptor density, cm^-3
dn = 1e13                      # excess density, cm^-3
n_i = 1e10                     # rough intrinsic density, cm^-3
sigma = 1e-15                  # rough capture cross-section, cm^2
lattice = 0.543e-7             # rough silicon lattice constant, cm
B_rad, C_aug = 5e-15, 7e-31    # rough radiative, Auger coefficients

V_T = const.k * T / const.e
D_n, D_p = mu_n * V_T, mu_p * V_T


def loss_matrix(S_face, D, bulk_rate=0.0):
    """Finite-volume operator A in dn/dt = -A n: diagonal, off-diagonal."""
    h = W / CELLS
    hop = D / h**2
    main = np.full(CELLS, 2 * hop + bulk_rate)
    face = 1 / (1 / S_face + h / (2 * D)) / h
    main[0] = main[-1] = hop + face + bulk_rate
    return main, np.full(CELLS - 1, -hop)


def steady_profile(S_face, D, bulk_rate=0.0):
    """Density per unit uniform generation rate (a time, in s)."""
    main, off = loss_matrix(S_face, D, bulk_rate)
    bands = np.zeros((3, CELLS))
    bands[0, 1:], bands[1], bands[2, :-1] = off, main, off
    return solve_banded((1, 1), bands, np.ones(CELLS))


def slowest_lifetime(S_face, D):
    main, off = loss_matrix(S_face, D)
    return 1 / eigh_tridiagonal(main, off, eigvals_only=True)[0]


# ---- lifetime: formulas against the diffusion operator -------------------
tau_0 = W / (2 * S)
delta = W**2 / (12 * D_n)
delta_holes = W**2 / (12 * D_p)
b = S * W / (2 * D_n)
third_term = W**2 / (4 * D_n) * b / 45

rates, modes = eigh_tridiagonal(*loss_matrix(S, D_n))
tau_matrix = 1 / rates[0]
x_root = brentq(lambda x: x * np.tan(x) - b, 1e-6, np.pi / 2 - 1e-6,
                xtol=1e-14)
tau_root = W**2 / (4 * D_n * x_root**2)
assert abs(tau_matrix - tau_root) < 1e-4 * delta
assert abs(tau_matrix - (tau_0 + delta + third_term)) < 2e-4 * delta
tau_holes = slowest_lifetime(S, D_p)
assert abs(tau_holes - tau_0 - delta_holes) < 0.02 * delta_holes
assert abs(tau_0 * US - 150) < 1e-9
assert 1 < (tau_matrix - tau_0) * US < 10
assert 1 < (tau_holes - tau_0) * US < 10

# coefficient 1/45 of the next term, from a high-precision root
mp.mp.dps = 40
b_small = mp.mpf("0.001")
root = mp.findroot(lambda x: x * mp.tan(x) - b_small, mp.sqrt(b_small))
slope = (1 / root**2 - 1 / b_small - mp.mpf(1) / 3) / b_small
assert abs(slope * 45 - 1) < 1e-3

# steady uniform generation: mean, centre and face densities
profile = steady_profile(S, D_n)
tau_steady = profile.mean()
centre = profile[CELLS // 2]
face = (15 * profile[0] - 10 * profile[1] + 3 * profile[2]) / 8
assert abs(tau_steady - tau_0 - delta) < 1e-4 * delta
assert abs(centre - tau_0 - W**2 / (8 * D_n)) < 1e-4 * delta
assert abs(face - tau_0) < 1e-4 * delta

# bounds on the correction for slow to very fast surfaces
S_scan = np.array([1e1, 1e2, 1e3, 1e4, 1e5, 1e6])
coefficient = np.array([(slowest_lifetime(s, D_n) - W / (2 * s))
                        * D_n / W**2 for s in S_scan])
assert np.all(np.diff(coefficient) > 0)
assert coefficient[0] > 1 / 12 and coefficient[-1] < 1 / np.pi**2
assert abs(coefficient[-1] * np.pi**2 - 1) < 5e-3

# higher modes, and decay after all carriers start beside one face
t_odd, t_even = 1 / rates[1], 1 / rates[2]
delta_fast = W**2 / (np.pi**2 * D_n)
assert abs(t_odd / delta_fast - 1) < 0.05
assert abs(4 * t_even / delta_fast - 1) < 0.02
t_look = 5e-6
weights = modes.sum(axis=0) * modes[0] * np.exp(-rates * t_look)
tau_after = weights.sum() / (rates * weights).sum()
assert abs(tau_after / tau_matrix - 1) < 0.01

# ---- surface states behind S ---------------------------------------------
def speed_weight(u):
    return 4 / np.sqrt(np.pi) * u**2 * np.exp(-u**2)


v_scale = np.sqrt(2 * const.k * T / const.m_e) * 100
v_mean = np.sqrt(8 * const.k * T / (np.pi * const.m_e)) * 100
v_quad = v_scale * quad(lambda u: u * speed_weight(u), 0, 12)[0]
assert abs(v_quad / v_mean - 1) < 1e-8
N_it = S / (sigma * v_mean)
surface_atoms = 2 / lattice**2
m_l, m_t = 0.92, 0.19          # rough electron masses over free mass
mass_factor = quad(lambda c: np.sqrt(c**2 / m_l + (1 - c**2) / m_t), 0, 1)[0]

# ---- sizes of neglected effects ------------------------------------------
def with_bulk(tau_b):
    return 1 / (1 / tau_matrix + 1 / tau_b)


for tau_b in (1e-3, 5e-3):
    steady_bulk = steady_profile(S, D_n, 1 / tau_b).mean()
    assert abs(steady_bulk / with_bulk(tau_b) - 1) < 1e-3
shift_1ms = with_bulk(1e-3) - tau_matrix
shift_5ms = with_bulk(5e-3) - tau_matrix
tau_b_needed = tau_matrix**2 / delta - tau_matrix
assert abs(tau_matrix - with_bulk(tau_b_needed) - delta) < 1e-9 * tau_matrix

p_tot = N_A + dn
tau_intrinsic = 1 / (B_rad * p_tot + C_aug * p_tot**2)
shift_intrinsic = with_bulk(tau_intrinsic) - tau_matrix

# finite injection: occupancy of midgap states from capture balance, for
# equal electron and hole capture velocities; S falls further if electrons
# are captured more strongly than holes
n_tot = dn + n_i**2 / N_A


def electron_capture(f):
    return S * (n_tot * (1 - f) - n_i * f)


def hole_capture(f):
    return S * (p_tot * f - n_i * (1 - f))


occupancy = brentq(lambda f: electron_capture(f) - hole_capture(f), 0, 1,
                   xtol=1e-15)
S_injected = electron_capture(occupancy) / dn
assert abs(S_injected / (S * (N_A + dn) / (N_A + 2 * dn)) - 1) < 1e-3
shift_injection = slowest_lifetime(S_injected, D_n) - tau_matrix
D_amb = (dn + p_tot) / (dn / D_p + p_tot / D_n)
shift_ambipolar = slowest_lifetime(S, D_amb) - tau_matrix

# widest surface depletion layer (onset of strong inversion in the dark);
# the shift counts only the lost neutral thickness, not the excess electrons
# stored in the layer, which return during decay and can make the net shift
# positive
eps = 11.7 * const.epsilon_0 / 100            # F/cm
bending = 2 * V_T * np.log(N_A / n_i)
w_dep = np.sqrt(2 * eps * bending / (const.e * N_A))
bend_quad = quad(lambda z: const.e * N_A * (w_dep - z) / eps, 0, w_dep)[0]
assert abs(bend_quad / bending - 1) < 1e-8
shift_depletion = -w_dep / S

# warm wafer: mobility ~ T^-2.4 (rough), S ~ sqrt(T) at fixed cross-section
T_hot = 350.0
D_hot = D_n * (T_hot / T)**(1 - 2.4)
S_hot = S * np.sqrt(T_hot / T)
tau_hot = slowest_lifetime(S_hot, D_hot)

N_band = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5 * 1e-6
diff_length = np.sqrt(D_n * tau_matrix)
S_error = delta / tau_0

# ---- output --------------------------------------------------------------
print(f"Thickness W: {W*1e4:.0f} um")
print(f"Recombination velocity S, each face: {S:.0f} cm/s")
print(f"Temperature: {T:.0f} K; thermal voltage: {V_T:.5f} V")
print(f"Electron, hole mobility: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"D electrons: {D_n:.2f} cm2/s; D holes: {D_p:.2f} cm2/s")
print(f"Acceptors: {N_A:.1e} cm^-3; excess: {dn:.1e} cm^-3")
print(f"W/(2S): {tau_0*US:.3f} us = {tau_0:.3e} s")
print(f"b = SW/(2D), electrons: {b:.5f}")
print(f"Root x of x tan x = b: {x_root:.5f}")
print(f"W^2/(12D), electrons: {delta*US:.3f} us")
print(f"W^2/(12D), holes in n-type: {delta_holes*US:.3f} us")
print(f"Next series term, electrons: {third_term*US:.4f} us")
print(f"Lifetime from root: {tau_root*US:.3f} us")
print(f"Lifetime from matrix: {tau_matrix*US:.3f} us")
print(f"Lifetime from matrix, holes: {tau_holes*US:.3f} us")
print(f"Lifetime, steady generation: {tau_steady*US:.3f} us")
print(f"Face/mean density, steady: {face/tau_steady:.4f}")
print(f"Face/centre density, steady: {face/centre:.4f}")
print(f"Fast-surface form W^2/(pi^2 D): {delta_fast*US:.3f} us")
print(f"Bounds 1/12, 1/pi^2: {1/12:.5f}, {1/np.pi**2:.5f}")
for s, c in zip(S_scan, coefficient):
    print(f"  S = {s:.0e} cm/s: correction*D/W^2 = {c:.5f}")
print(f"Slowest odd mode: {t_odd*US:.3f} us")
print(f"Next even mode: {t_even*US:.3f} us")
print(f"One-sided start, lifetime at {t_look*US:.0f} us: "
      f"{tau_after*US:.2f} us")
print(f"Capture cross-section: {sigma:.1e} cm2")
print(f"Mean thermal speed, free mass: {v_mean:.3e} cm/s")
print(f"Surface-state density: {N_it:.2e} cm^-2")
print(f"Atoms on ideal (100) face: {surface_atoms:.2e} cm^-2")
print(f"Surface atoms per state: {surface_atoms/N_it:.0f}")
print(f"Speed factor, anisotropic mass: {mass_factor:.3f}")
print(f"State density with that factor: {N_it/mass_factor:.2e} cm^-2")
print("Neglected effects (shift of lifetime):")
print(f"  Bulk lifetime 1000 us: {shift_1ms*US:.2f} us")
print(f"  Bulk lifetime 5000 us: {shift_5ms*US:.2f} us")
print(f"  Bulk lifetime for shift = W^2/(12D): {tau_b_needed*US:.0f} us")
print(f"  Radiative + Auger lifetime: {tau_intrinsic*US:.2e} us")
print(f"  Radiative + Auger shift: {shift_intrinsic*US:.3f} us")
print(f"  S at this injection, equal capture velocities: {S_injected:.2f} cm/s")
print(f"  Shift from that S: {shift_injection*US:.2f} us")
print(f"  Ambipolar D: {D_amb:.2f} cm2/s; "
      f"shift {shift_ambipolar*US:.3f} us")
print(f"  Widest depletion layer: {w_dep*1e4:.3f} um")
print(f"  Shift from thickness lost to two such layers, storage ignored: {shift_depletion*US:.2f} us")
print(f"  At {T_hot:.0f} K: S {S_hot:.1f} cm/s, D {D_hot:.2f} cm2/s")
print(f"  Lifetime at {T_hot:.0f} K: {tau_hot*US:.2f} us")
print(f"  Doping / band density of states: {N_A/N_band:.1e}")
print(f"  Diffusion length (reach of rim): {diff_length*1e4:.0f} um")
print(f"Error in S equal to diffusion term: {S_error*100:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Thickness W: 300 um
Recombination velocity S, each face: 100 cm/s
Temperature: 300 K; thermal voltage: 0.02585 V
Electron, hole mobility: 1350, 470 cm2/Vs
D electrons: 34.90 cm2/s; D holes: 12.15 cm2/s
Acceptors: 1.0e+15 cm^-3; excess: 1.0e+13 cm^-3
W/(2S): 150.000 us = 1.500e-04 s
b = SW/(2D), electrons: 0.04298
Root x of x tan x = b: 0.20584
W^2/(12D), electrons: 2.149 us
W^2/(12D), holes in n-type: 6.173 us
Next series term, electrons: 0.0062 us
Lifetime from root: 152.155 us
Lifetime from matrix: 152.155 us
Lifetime from matrix, holes: 156.222 us
Lifetime, steady generation: 152.149 us
Face/mean density, steady: 0.9859
Face/centre density, steady: 0.9790
Fast-surface form W^2/(pi^2 D): 2.613 us
Bounds 1/12, 1/pi^2: 0.08333, 0.10132
  S = 1e+01 cm/s: correction*D/W^2 = 0.08336
  S = 1e+02 cm/s: correction*D/W^2 = 0.08357
  S = 1e+03 cm/s: correction*D/W^2 = 0.08549
  S = 1e+04 cm/s: correction*D/W^2 = 0.09416
  S = 1e+05 cm/s: correction*D/W^2 = 0.10027
  S = 1e+06 cm/s: correction*D/W^2 = 0.10121
Slowest odd mode: 2.526 us
Next even mode: 0.648 us
One-sided start, lifetime at 5 us: 152.01 us
Capture cross-section: 1.0e-15 cm2
Mean thermal speed, free mass: 1.076e+07 cm/s
Surface-state density: 9.29e+09 cm^-2
Atoms on ideal (100) face: 6.78e+14 cm^-2
Surface atoms per state: 72989
Speed factor, anisotropic mass: 1.937
State density with that factor: 4.80e+09 cm^-2
Neglected effects (shift of lifetime):
  Bulk lifetime 1000 us: -20.09 us
  Bulk lifetime 5000 us: -4.49 us
  Bulk lifetime for shift = W^2/(12D): 10621 us
  Radiative + Auger lifetime: 1.73e+05 us
  Radiative + Auger shift: -0.133 us
  S at this injection, equal capture velocities: 99.02 cm/s
  Shift from that S: 1.49 us
  Ambipolar D: 34.27 cm2/s; shift 0.040 us
  Widest depletion layer: 0.877 um
  Shift from thickness lost to two such layers, storage ignored: -0.88 us
  At 350 K: S 108.0 cm/s, D 28.13 cm2/s
  Lifetime at 350 K: 141.55 us
  Doping / band density of states: 4.0e-05
  Diffusion length (reach of rim): 729 um
Error in S equal to diffusion term: 1.43 %
ALL CHECKS PASSED
```
